# Counting the Bound Subbands of a Silicon Depletion Well: a program that tests the result

```python
"""Bound subbands of a parabolic silicon depletion well.

Result under test: an electron of confinement mass m in the potential energy
V(z) = -U (1 - z/W)^2 for 0 < z < W, V = 0 for z > W, hard wall at z = 0, has
    N = floor(S/pi + 3/8),  S = k0 W / 2,  k0 = sqrt(2 m U)/hbar
bound states, from the large-S form of the thresholds. The exact thresholds lie
slightly higher, most of all the first, so just above a step the rule can give
one state too many. In atomic units S/pi = (U/2pi) sqrt(m eps/(pi N_A)).
U: surface band bending, W: depletion width, N_A: acceptor density,
eps: relative permittivity. Silicon parameters are rough typical values.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import gamma, jv, jvp

# ---------- inputs ----------
bending = 0.8            # eV
doping = 1e17            # cm^-3
mass = 0.916             # electron masses
mass_light = 0.19        # confinement mass of the other valleys
eps_r = 11.7
temperature = 300.0      # K
gap = 1.12               # eV
n_intrinsic = 1e10       # cm^-3
n_valence = 2e19         # cm^-3, effective density of valence states
oxide_barrier = 3.1      # eV, above the silicon conduction edge
oxide_mass = 0.5
lattice = 0.543          # nm
valley_position = 0.85   # fraction of the distance from Gamma to X

q = const.e
eps = eps_r * const.epsilon_0
doping_si = doping * 1e6
kT = const.k * temperature / q                          # eV
h2_2m0 = const.hbar**2 / (2 * const.m_e) / q * 1e18     # eV nm^2

# ---------- depletion well and phase ----------
width = np.sqrt(2 * eps * bending / (q * doping_si)) * 1e9   # nm
field = 2 * bending / width                                # V/nm
k0 = np.sqrt(mass * bending / h2_2m0)                      # 1/nm
K = k0 * width
S = K / 2


def threshold_k(z):
    """Local wavenumber at the bulk edge, from the charge by Poisson."""
    depth = q * doping_si / (2 * eps) * ((width - z) * 1e-9)**2
    return np.sqrt(mass * depth / h2_2m0)


phase_quad = quad(threshold_k, 0, width)[0]
hartree = const.physical_constants["Hartree energy in eV"][0]
bohr = const.physical_constants["Bohr radius"][0]
count_au = (bending / hartree) / (2 * np.pi) * np.sqrt(
    mass * eps_r / (np.pi * doping_si * bohr**3))
assert abs(phase_quad / np.pi - count_au) < 1e-5 * count_au
assert abs(phase_quad - S) < 1e-7 * S


# ---------- finite-difference bound states ----------
def parabola(x):
    return np.where(x < 1, -(1 - x)**2, 0.0)


def bound_levels(strength, cells, length, profile=parabola):
    """Negative levels in units of U; x = z/W, strength = k0 W."""
    h = 1.0 / cells
    x = h * np.arange(1, int(round(length * cells)))
    t = 1 / (strength * h)**2
    return eigh_tridiagonal(2 * t + profile(x), np.full(len(x) - 1, -t),
                            eigvals_only=True, select='v',
                            select_range=(-1.1, 0.0))


def count_rule(strength):
    return int(np.floor(strength / (2 * np.pi) + 3 / 8))


coarse = bound_levels(K, 4000, 3)
fine = bound_levels(K, 8000, 3)
assert len(coarse) == len(fine) == count_rule(K)
mesh_shift = np.max(np.abs(coarse - fine)) * bending
assert mesh_shift < 2e-4
levels = (1 + fine) * bending              # eV above the well bottom

K_light = K * np.sqrt(mass_light / mass)
count_light = len(bound_levels(K_light, 4000, 4))
assert count_light == count_rule(K_light)
# U enters k0 W linearly at fixed doping (width and k0 both grow as sqrt U)
half_width = np.sqrt(2 * eps * bending / 2 / (q * doping_si)) * 1e9
K_half = half_width * np.sqrt(mass * bending / 2 / h2_2m0)
count_half = len(bound_levels(K_half, 4000, 4))
assert count_half == count_rule(K_half)
assert abs(K_half / K - 0.5) < 1e-10

# wells on which the offsets 1/4, 3/8 and 1/2 give different integers
probe_low, probe_high = 10.55, 10.69
found_low = len(bound_levels(2 * np.pi * probe_low, 1000, 12))
found_high = len(bound_levels(2 * np.pi * probe_high, 1000, 12))
assert found_low == int(probe_low + 3 / 8) != int(probe_low + 1 / 2)
assert found_high == int(probe_high + 3 / 8) != int(probe_high + 1 / 4)

# ---------- threshold wave and its nodes ----------
K_test = 20.0
wave = solve_ivp(lambda x, y: [y[1], -(K_test * x)**2 * y[0]], (0, 1),
                 [1.0, 0.0], method='DOP853', rtol=1e-11, atol=1e-12,
                 t_eval=np.linspace(0.1, 1, 10))
x_test = wave.t
bessel_wave = (gamma(0.75) * (K_test / 4)**0.25 * np.sqrt(x_test)
               * jv(-0.25, K_test * x_test**2 / 2))
assert np.max(np.abs(wave.y[0] - bessel_wave)) < 1e-7

s_grid = np.arange(0.01, S, 0.01)
j_grid = jv(-0.25, s_grid)
flips = np.nonzero(j_grid[:-1] * j_grid[1:] < 0)[0]
zeros = np.array([brentq(lambda s: jv(-0.25, s), s_grid[i], s_grid[i + 1])
                  for i in flips])
assert len(zeros) == len(fine)
zero_error = zeros - (np.arange(1, len(zeros) + 1) - 3 / 8) * np.pi
assert np.max(np.abs(zero_error)) < 0.06 and abs(zero_error[-1]) < 1e-3


# ---------- semiclassical levels ----------
def action(b2):
    """Phase between wall and turning point for binding energy b2*U."""
    return K / 2 * (np.sqrt(1 - b2) - b2 * np.arccosh(1 / np.sqrt(b2)))


for b2 in (0.1, 0.5, 0.9):
    b = np.sqrt(b2)
    direct = K * quad(lambda x: np.sqrt(max(x * x - b2, 0.0)), b, 1)[0]
    assert abs(direct - action(b2)) < 1e-5 * K

wkb = np.array([bending * (1 - brentq(
    lambda b2: action(b2) - (n - 0.25) * np.pi, 1e-12, 1 - 1e-9))
    for n in range(1, len(fine) + 1)])
wkb_error = np.max(np.abs(wkb - levels))
assert wkb_error < 1e-3

weights = np.exp(-(levels - levels[0]) / kT)
filled = np.cumsum(weights) / weights.sum()
occupied = int(np.searchsorted(filled, 0.99) + 1)

# ---------- thermal hole tail at the depletion edge ----------
y_s = bending / kT
debye = np.sqrt(eps * kT / (q * doping_si)) * 1e9          # nm
stretch = quad(lambda t: 2 * t * np.sqrt(t * t / (t * t + np.expm1(-t * t))),
               0, np.sqrt(y_s))[0] / y_s
tail_phase = S * stretch / np.pi


def log_slope(z, w):
    y = np.exp(w)
    return -np.sqrt(2 * (y + np.expm1(-y))) / (y * debye)


x_tail = np.arange(1, 6 * 4000) / 4000
tail = solve_ivp(log_slope, (0, 6 * width), [np.log(y_s)], method='DOP853',
                 rtol=1e-10, atol=1e-10, t_eval=x_tail * width)
assert tail.success
y_tail = np.exp(tail.y[0])
part = y_tail[:6000:40]
step = 40 * width / 4000
curvature = (part[2:] - 2 * part[1:-1] + part[:-2]) / step**2
assert np.max(np.abs(curvature * debye**2 + np.expm1(-part[1:-1]))) < 2e-3
count_tail = len(bound_levels(K, 4000, 6, lambda x: -y_tail / y_s))
# an integer count lies within one below phase/pi + 1/4;
# 0.1 is allowed for the finite mesh and box
assert abs(count_tail - (tail_phase + 0.25 - 0.5)) < 0.6
assert count_tail > len(fine)

# ---------- finite oxide barrier ----------
kappa = np.sqrt(oxide_mass * (oxide_barrier - bending) / h2_2m0)
oxide_gain = np.arctan(k0 * oxide_mass / (mass * kappa)) / np.pi


def oxide_match(s):
    j = jv(-0.25, s)
    return (kappa / oxide_mass * j
            + k0 * (j / (4 * s) + jvp(-0.25, s)) / mass)


s_expected = zeros[-1] - oxide_gain * np.pi
s_exact = brentq(oxide_match, s_expected - 0.5, s_expected + 0.5)
assert abs(s_exact - s_expected) < 5e-3

# ---------- other neglected effects ----------
k_X = (1 - valley_position) * 2 * np.pi / lattice
energy_X = h2_2m0 * k_X**2 / mass
share_X = (1 - k_X / k0)**2 / 2
z_X = width * (1 - k_X / k0)
area_X = quad(lambda z: threshold_k(z) - k_X, 0, z_X)[0]
assert abs(area_X / (2 * phase_quad) - share_X) < 1e-6
inversion_share = (n_intrinsic / doping)**2 * np.exp(y_s) / y_s
spacing_acceptors = doping_si**(-1 / 3) * 1e9
fluctuation = q / (4 * np.pi * eps * spacing_acceptors * 1e-9)
gaps = np.diff(levels)
wide_gaps = int(np.sum(gaps > fluctuation))
edge_to_fermi = gap - bending - kT * np.log(n_valence / doping)

# ---------- output ----------
print(f"band bending                         {bending:.2f} eV")
print(f"acceptor density                     {doping:.1e} cm^-3")
print(f"confinement mass                     {mass:.3f} m_e")
print(f"relative permittivity                {eps_r:.1f}")
print(f"temperature                          {temperature:.0f} K")
print(f"depletion width W                    {width:.1f} nm")
print(f"surface field                        {field * 10:.3f} MV/cm")
print(f"threshold wavenumber k0 at surface   {k0:.3f} 1/nm")
print(f"threshold phase S                    {S:.2f} rad")
print(f"semiclassical count S/pi             {S / np.pi:.2f}")
print(f"S/pi + 3/8                           {S / np.pi + 0.375:.2f}")
print(f"bound states, diagonalization        {len(fine)}")
print(f"zeros of J_(-1/4) below S            {len(zeros)}")
print(f"bound states at half the bending     {count_half}")
print(f"probe S/pi = {probe_low}: bound states    {found_low}")
print(f"probe S/pi = {probe_high}: bound states    {found_high}")
for n in (1, 2, 3, 10, 35, len(fine)):
    print(f"level {n:2d}: diagonalized, semiclassical "
          f"{levels[n - 1]:.4f}, {wkb[n - 1]:.4f} eV")
print(f"largest semiclassical level error    {wkb_error * 1e3:.2f} meV")
print(f"largest level shift, mesh halved     {mesh_shift * 1e3:.3f} meV")
print(f"binding of the last level            "
      f"{(bending - levels[-1]) * 1e3:.2f} meV")
print(f"gap between levels 1 and 2           {gaps[0] * 1e3:.1f} meV")
print(f"gap between the last two levels      {gaps[-1] * 1e3:.2f} meV")
print(f"thermal energy kT                    {kT * 1e3:.2f} meV")
print(f"subbands holding 99% of the ladder   {occupied}")
print(f"bound states for mass {mass_light}           {count_light}")
print(f"Debye length                         {debye:.1f} nm")
print(f"phase factor of thermal hole tail    {stretch:.3f}")
print(f"phase/pi with thermal tail           {tail_phase:.2f}")
print(f"bound states with thermal tail       {count_tail}")
print(f"oxide barrier, oxide mass            "
      f"{oxide_barrier:.1f} eV, {oxide_mass:.1f} m_e")
print(f"count gained by oxide penetration    {oxide_gain:.3f}")
print(f"distance from valley to X            {k_X:.2f} 1/nm")
print(f"parabolic energy at X                {energy_X:.3f} eV")
print(f"phase-space share beyond X           {share_X * 100:.1f} %")
print(f"inversion share of field squared     {inversion_share * 100:.2f} %")
print(f"cube root of volume per acceptor     {spacing_acceptors:.1f} nm")
print(f"Coulomb energy at that length        {fluctuation * 1e3:.2f} meV")
print(f"level gaps wider than that energy    {wide_gaps} of {len(gaps)}")
print(f"surface band edge above Fermi level  {edge_to_fermi:.3f} eV")
print(f"surface edge above bulk valence edge {gap - bending:.2f} eV")
print("ALL CHECKS PASSED")
```

Printed output:

```
band bending                         0.80 eV
acceptor density                     1.0e+17 cm^-3
confinement mass                     0.916 m_e
relative permittivity                11.7
temperature                          300 K
depletion width W                    101.7 nm
surface field                        0.157 MV/cm
threshold wavenumber k0 at surface   4.386 1/nm
threshold phase S                    223.04 rad
semiclassical count S/pi             70.99
S/pi + 3/8                           71.37
bound states, diagonalization        71
zeros of J_(-1/4) below S            71
bound states at half the bending     35
probe S/pi = 10.55: bound states    10
probe S/pi = 10.69: bound states    11
level  1: diagonalized, semiclassical 0.0504, 0.0500 eV
level  2: diagonalized, semiclassical 0.0876, 0.0875 eV
level  3: diagonalized, semiclassical 0.1176, 0.1176 eV
level 10: diagonalized, semiclassical 0.2654, 0.2654 eV
level 35: diagonalized, semiclassical 0.5703, 0.5703 eV
level 71: diagonalized, semiclassical 0.7993, 0.7994 eV
largest semiclassical level error    0.38 meV
largest level shift, mesh halved     0.063 meV
binding of the last level            0.66 meV
gap between levels 1 and 2           37.2 meV
gap between the last two levels      2.97 meV
thermal energy kT                    25.85 meV
subbands holding 99% of the ladder   5
bound states for mass 0.19           32
Debye length                         12.9 nm
phase factor of thermal hole tail    1.129
phase/pi with thermal tail           80.15
bound states with thermal tail       80
oxide barrier, oxide mass            3.1 eV, 0.5 m_e
count gained by oxide penetration    0.131
distance from valley to X            1.74 1/nm
parabolic energy at X                0.125 eV
phase-space share beyond X           18.3 %
inversion share of field squared     0.89 %
cube root of volume per acceptor     21.5 nm
Coulomb energy at that length        5.71 meV
level gaps wider than that energy    57 of 70
surface band edge above Fermi level  0.183 eV
surface edge above bulk valence edge 0.32 eV
ALL CHECKS PASSED
```
